\section*{Dipolar coupling of a proton pair: the Pake doublet in gypsum}

\section*{Problem: the Pake doublet of the water protons in gypsum}

Two protons, with spins $\mathbf I_1,\mathbf I_2$ (spin $1/2$, in units of $\hbar$) and moments $\boldsymbol\mu_j=\gamma\hbar\mathbf I_j$, $\gamma=g_pe/2m_pc$, are held a distance $r$ apart along a unit vector $\mathbf n$ with polar angles $\theta,\phi$ relative to a static field $B_0\hat{\mathbf z}$. In Gaussian units
\begin{equation}
\frac{H}{\hbar}=-\omega_0I_z+d\,\bigl[\mathbf I_1\cdot\mathbf I_2-3(\mathbf I_1\cdot\mathbf n)(\mathbf I_2\cdot\mathbf n)\bigr],
\label{eq:H}
\end{equation}
with $I_z=I_{1z}+I_{2z}$, $\omega_0=\gamma B_0$ and the dipolar constant $d=\gamma^2\hbar/r^3$. The pair is isolated, $d\ll\omega_0$, and $\hbar\omega_0\ll k_BT$. A weak rf field along $x$ probes the absorption.

\begin{enumerate}
\item[(a)] Reduce the dipolar term to the part that acts in first order, and find the order and angular form of the line shifts caused by the rest.
\item[(b)] Find the lines near $\omega_0$ and their intensities for one orientation.
\item[(c)] Construct the normalised line shape $g(\omega)$ of an isotropic powder, $\omega$ being the offset from $\omega_0$. Locate its singularities and edges and find its second moment.
\item[(d)] Repeat (b) at the same $d$ for Larmor frequencies differing by $\delta\gg d$ and by $\delta\ll d$.
\item[(e)] Evaluate the results for the water pair in gypsum, CaSO$_4\cdot$2H$_2$O, taking the model value $r=1.58$~\AA\ and $B_0=10^4$~G.
\item[(f)] Model the neighbouring spins by a Gaussian broadening of standard deviation $\sigma/2\pi=5$~kHz. Find the maxima and the distance that would be inferred by taking them for the singularities.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The secular Hamiltonian}

With $I_\pm=I_x\pm iI_y$, so that $I_x=(I_++I_-)/2$ and $I_y=(I_+-I_-)/2i$,
\begin{equation}
\mathbf I_j\cdot\mathbf n=I_{jz}\cos\theta+\tfrac12\sin\theta\,\bigl(I_{j+}e^{-i\phi}+I_{j-}e^{i\phi}\bigr).
\end{equation}
Define the flip-flop operator $F=I_{1+}I_{2-}+I_{1-}I_{2+}$. Multiplying out and grouping by the change $\Delta m$ of the eigenvalue of $I_z$,
\begin{align}
(\mathbf I_1\cdot\mathbf n)(\mathbf I_2\cdot\mathbf n)={}&\cos^2\theta\,I_{1z}I_{2z}+\tfrac14\sin^2\theta\,F\nonumber\\
&+\tfrac12\sin\theta\cos\theta\sum_\pm e^{\mp i\phi}\,(I_{1z}I_{2\pm}+I_{1\pm}I_{2z})\nonumber\\
&+\tfrac14\sin^2\theta\sum_\pm e^{\mp2i\phi}I_{1\pm}I_{2\pm},
\label{eq:sort}
\end{align}
while $\mathbf I_1\cdot\mathbf I_2=I_{1z}I_{2z}+\tfrac12F$. The three lines of \eqref{eq:sort} have $\Delta m=0,\pm1,\pm2$. First-order degenerate perturbation theory keeps only matrix elements within one Zeeman level, that is $\Delta m=0$. Equivalently, a rotation of the spins by $\alpha$ about $z$ multiplies a term by $e^{-i\alpha\Delta m}$, so only $\Delta m=0$ survives an average over the Larmor precession. The coefficient of $I_{1z}I_{2z}$ is $d(1-3\cos^2\theta)$, and that of $F$ is
\begin{equation}
d\left[\tfrac12-\tfrac34(1-\cos^2\theta)\right]=-\tfrac14d\,(1-3\cos^2\theta).
\end{equation}
Hence
\begin{equation}
\frac{H_{\rm sec}}{\hbar}=A\left(2I_{1z}I_{2z}-\tfrac12F\right)=A\,(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2),\qquad A=\tfrac12d\,(1-3\cos^2\theta).
\label{eq:sec}
\end{equation}

Let $\alpha,\beta$ denote $m=\pm\tfrac12$, and take $T_{+}=\alpha\alpha$, $T_{-}=\beta\beta$, $T_0=(\alpha\beta+\beta\alpha)/\sqrt2$, $S=(\alpha\beta-\beta\alpha)/\sqrt2$. The full Hamiltonian \eqref{eq:H} is symmetric under exchange of the spins and $S$ is the only antisymmetric state, so the dropped terms act among the triplets alone. From $(I_{1z}I_{2+}+I_{1+}I_{2z})T_0=(\tfrac12+\tfrac12)\alpha\alpha/\sqrt2=T_+/\sqrt2$, from $(I_{1z}I_{2+}+I_{1+}I_{2z})T_-=-\tfrac12(\beta\alpha+\alpha\beta)=-T_0/\sqrt2$, and from $I_{1+}I_{2+}T_-=T_+$, the magnitudes of the couplings, including the factor $3d$, are
\begin{equation}
a=\frac{3d}{2\sqrt2}\,|\sin\theta\cos\theta|\quad(T_\pm\leftrightarrow T_0),\qquad b=\tfrac34d\sin^2\theta\quad(T_+\leftrightarrow T_-).
\end{equation}
In second order the lowest level $T_+$ moves by $-s$ with $s=a^2/\omega_0+b^2/2\omega_0$, the highest level $T_-$ moves by $+s$, and $T_0$ moves by $+a^2/\omega_0-a^2/\omega_0=0$. Both intervals $T_+\to T_0$ and $T_0\to T_-$ therefore grow by $s$, and their difference is unchanged at this order. With $x=\sin^2\theta$,
\begin{equation}
s=\frac{d^2}{\omega_0}\left[\tfrac98x(1-x)+\tfrac9{32}x^2\right]=\frac{d^2}{\omega_0}\left[\tfrac98x-\tfrac{27}{32}x^2\right].
\end{equation}
The derivative $\tfrac98-\tfrac{27}{16}x$ vanishes at $x=\tfrac23$, where $s=(\tfrac34-\tfrac38)\,d^2/\omega_0=\tfrac38\,d^2/\omega_0$.

\subsection*{(b) Levels and lines}

$I_{1z}I_{2z}$ equals $+\tfrac14$ on $T_\pm$ and $-\tfrac14$ on $T_0$ and $S$. $F$ exchanges $\alpha\beta$ and $\beta\alpha$ and annihilates $T_\pm$, so $FT_0=T_0$ and $FS=-S$. Adding \eqref{eq:sec} to the Zeeman energy,
\begin{equation}
\frac{E_{T_\pm}}{\hbar}=\mp\omega_0+\tfrac12A,\qquad
\frac{E_{T_0}}{\hbar}=A\left(-\tfrac12-\tfrac12\right)=-A,\qquad
\frac{E_S}{\hbar}=A\left(-\tfrac12+\tfrac12\right)=0.
\end{equation}
The rf field couples to $I_x=(I_++I_-)/2$ of the total spin. Since $I_+T_0=2\alpha\alpha/\sqrt2=\sqrt2\,T_+$ and $I_+T_-=\alpha\beta+\beta\alpha=\sqrt2\,T_0$, both transitions have $|\langle I_x\rangle|^2=\tfrac12$. Since $I_\pm S=0$, the singlet does not absorb. At high temperature a population difference is proportional to the level spacing, so the two lines are equally intense up to relative corrections of order $d/\omega_0$ and $\hbar\omega_0/k_BT$. The spacings are $\omega_0-\tfrac32A$ for $T_+\to T_0$ and $\omega_0+\tfrac32A$ for $T_0\to T_-$, so the offsets are
\begin{equation}
\omega_\pm=\pm\Delta\,(3\cos^2\theta-1),\qquad \Delta=\tfrac34d .
\label{eq:lines}
\end{equation}
The splitting is $3d$ at $\theta=0$, $\tfrac32d$ at $\theta=90^\circ$ with the lines interchanged, and zero at the magic angle $\cos^2\theta=\tfrac13$, $\theta=54.74^\circ$.

\subsection*{(c) The powder pattern}

For isotropic $\mathbf n$ the probability element $\sin\theta\,d\theta\,d\phi/4\pi$ makes $\cos\theta$ uniform on $[-1,1]$, so $u=|\cos\theta|$ is uniform on $[0,1]$. Each branch of \eqref{eq:lines} carries weight $\tfrac12$ and is monotonic in $u$, so its density is $g_\pm=\tfrac12|du/d\omega|$. For the upper sign, $\omega=\Delta(3u^2-1)$ gives $d\omega/du=6\Delta u$ and $u=\sqrt{(1+\omega/\Delta)/3}$, so
\begin{equation}
g_+(\omega)=\frac{1}{12\Delta u}=\frac{1}{4\sqrt3\,\Delta}\left(1+\frac\omega\Delta\right)^{-1/2},\qquad-\Delta<\omega<2\Delta,
\end{equation}
and zero elsewhere, the limits being $u=0$ and $u=1$. The other branch is the mirror image, $g_-(\omega)=g_+(-\omega)$, on $(-2\Delta,\Delta)$. The Pake doublet is
\begin{equation}
g(\omega)=\frac{1}{4\sqrt3\,\Delta}\times
\begin{cases}
(1+\omega/\Delta)^{-1/2}+(1-\omega/\Delta)^{-1/2}, & |\omega|<\Delta,\\[2pt]
(1+|\omega|/\Delta)^{-1/2}, & \Delta<|\omega|<2\Delta,\\[2pt]
0, & |\omega|>2\Delta.
\end{cases}
\label{eq:g}
\end{equation}
Each branch integrates to $(4\sqrt3\Delta)^{-1}\cdot2\Delta\sqrt3=\tfrac12$, so $\int g\,d\omega=1$.

The horns are the inverse-square-root divergences at $\omega=\mp\Delta$. They come from $u=0$, where $d\omega/du=0$: a band of orientations around the equator, which carries the most solid angle per unit $\theta$, gives nearly the same frequency. Their separation is
\begin{equation}
2\Delta=\tfrac32d .
\end{equation}
Each horn diverges on its inner side only, because its branch extends from the horn through the centre. The shoulders at $\pm2\Delta$, $3d$ apart, come from $u=1$, where $d\omega/du$ is finite, and are steps of height $1/(12\Delta)=1/(9d)=0.1111/d$. At the centre $g(0)=1/(2\sqrt3\Delta)=0.3849/d$, larger by a factor $2\sqrt3=3.464$. An orientation puts both lines between the horns when $3u^2-1<1$, so the fraction of the intensity there is $\sqrt{2/3}=0.8165$. The second moment is the average of $\omega_\pm^2$ over $u$:
\begin{equation}
M_2=\Delta^2\int_0^1(9u^4-6u^2+1)\,du=\Delta^2\left(\tfrac95-2+1\right)=\tfrac45\Delta^2=\tfrac{9}{20}d^2 .
\end{equation}

\subsection*{(d) Unequal Larmor frequencies}

With $\omega_{1,2}=\omega_0\pm\delta/2$ the Zeeman term is $-\omega_0I_z-\tfrac12\delta\,(I_{1z}-I_{2z})$.

For $\delta\gg d$ the states $\alpha\beta$ and $\beta\alpha$ differ in Zeeman energy by $\hbar\delta$, so $F$ no longer acts in first order and \eqref{eq:sec} reduces to $2AI_{1z}I_{2z}$. Flipping spin 1 from $\alpha$ to $\beta$ with spin 2 in state $m_2=\pm\tfrac12$ costs $\omega_1-2Am_2=\omega_1\mp A$. The offsets are $\pm\tfrac12d\,(3\cos^2\theta-1)$, which is \eqref{eq:lines} with $\Delta$ replaced by $d/2$, and the horns are $d$ apart. Spin 2 gives the same doublet about $\omega_2$. To zeroth order in $d/\delta$ each of the four lines is a single-spin flip with $|\langle I_x\rangle|^2=\tfrac14$. The dropped term $-\tfrac12AF$ mixes $\alpha\beta$ and $\beta\alpha$ with amplitude $|A|/2\delta$, so at first order the values become $\tfrac14(1\pm|A|/\delta)$, the outer line of each doublet being the stronger, apart from the factor set by the level spacing. The doublet itself is the shift of spin 1 in the static $z$ field of spin 2. The factor $\tfrac32$ for like spins is due to $F$, which moves $T_0$ from $-\tfrac12A$ to $-A$ and so raises each offset from $|A|$ to $\tfrac32|A|$.

For $\delta\ll d$, $(I_{1z}-I_{2z})T_0=(\alpha\beta-\beta\alpha)/\sqrt2=S$, so $T_0$ and $S$ are coupled by $\delta/2$, while $T_\pm$ are untouched. At $\theta=90^\circ$, $A=d/2$ and $T_0$ lies $d/2$ below $S$, so it moves by $-(\delta/2)^2/(d/2)=-\delta^2/2d$ in second order. The lower line $T_+\to T_0$ moves down and the upper line $T_0\to T_-$ moves up by this amount, and the horn separation becomes $\tfrac32d+\delta^2/d$. The mixing amplitude is $(\delta/2)/|A|$, so $S$ acquires weak lines at the offsets $\mp\tfrac12A$ from $T_+\to S$ and $S\to T_-$, with intensity $(\delta/2A)^2$ relative to the main lines, which is $\delta^2/d^2$ at $90^\circ$; the main lines lose the same fraction. The expansion requires $\delta\ll|A|$ and fails near the magic angle, where $|A|$ is at most of order $\delta$. The lines concerned have offsets of order $\delta$, far from the horns.

\subsection*{(e) Numbers for gypsum}

The model takes $\mathbf n$ and $r$ as fixed. A $180^\circ$ flip of the water molecule about its twofold axis sends $\mathbf n\to-\mathbf n$, which leaves \eqref{eq:H} unchanged because it is quadratic in $\mathbf n$. Vibration and libration fast compared with $d$ do matter: they replace the tensor $(3n_an_b-\delta_{ab})/r^3$ by its time average, and for libration the largest principal value of $\langle3n_an_b-\delta_{ab}\rangle$ falls below the rigid value 2. The given $1.58$~\AA\ is therefore read as an effective distance that absorbs this averaging, and any loss of axial symmetry in the averaged tensor is ignored. With the free-proton $g_p$,
\begin{align}
\gamma&=\frac{5.585695\times4.803205\times10^{-10}}{2\times1.672622\times10^{-24}\times2.997925\times10^{10}}=2.675222\times10^{4}\ \mathrm{rad\,s^{-1}G^{-1}},\\
d&=\frac{(2.675222\times10^{4})^2\times1.054572\times10^{-27}}{3.94431\times10^{-24}}=1.91348\times10^{5}\ \mathrm{rad\,s^{-1}},
\end{align}
where $r^3=(1.58\times10^{-8}\,\mathrm{cm})^3$. Thus $d/2\pi=30.454$~kHz, and in field units $d/\gamma=7.153$~G. For any proton pair $d/2\pi=120.12\ \mathrm{kHz}\,(\text{\AA}/r)^3$. Then
\begin{align}
\text{horn separation}&=1.5\times30.454=45.68\ \mathrm{kHz}\quad(10.73\ \mathrm G),\\
\text{shoulder separation}&=3\times30.454=91.36\ \mathrm{kHz}\quad(21.46\ \mathrm G),\\
M_2/(2\pi)^2&=0.45\times30.454^2=417.4\ \mathrm{kHz^2}\quad(23.0\ \mathrm{G^2}),
\end{align}
with the horns at $\pm22.84$~kHz and an rms width of $20.4$~kHz. Because $d\propto r^{-3}$, a change of $0.01$~\AA\ in $r$ changes $d$ by $3\times0.01/1.58\approx2\%$ of its value, that is by about $0.9$~kHz or $0.2$~G in the horn separation, which is therefore meaningful only as about $46$~kHz or $11$~G; the further digits only carry the arithmetic at the model $r$.

The condition $d\ll\omega_0$ holds well; the isolation of the pair is only approximate and is relaxed in (f). At $10^4$~G, $\omega_0/2\pi=42.577$~MHz and $d/\omega_0=7.15\times10^{-4}$, so $d^2/\omega_0$ corresponds to $21.8$~Hz and the maximum shift from (a) is $\tfrac38\times21.8=8.2$~Hz. A model shift difference of $10$~ppm, $425.8$~Hz, widens the horns by $425.8^2/30454=5.95$~Hz.

The numerical check tests these results against exact diagonalisation of the full $4\times4$ Hamiltonian. Over 300 random orientations it asserts the line positions within $d^2/\omega_0$, the equal intensities and the $1/B_0$ scaling of the error; the largest shift found is $8.17$~Hz and it falls by a factor $2.001$ when $B_0$ is doubled. The exact splittings are $1.500000\,d$ at $90^\circ$ and $3.000000\,d$ at $0^\circ$, $1.0000\,d$ at $90^\circ$ when the second Larmor frequency is lowered to $0.6\,\omega_0$, and the exact widening for $10$~ppm is $5.95$~Hz. A histogram of $10^5$ random orientations agrees with the bin integrals of \eqref{eq:g} within five statistical standard deviations plus an allowance of $d/\omega_0$ for second-order drift across bin edges, the largest deviation being $5.3\times10^{-4}$ of the total intensity in a bin of width $0.1\,d$. The exact lines also reproduce $M_2=0.45000\,d^2$ and the fraction $0.8165$.

\subsection*{(f) Broadened maxima}

In this model the observed shape is the convolution
\begin{equation}
G(\omega)=\int g(\omega')\,\frac{e^{-(\omega-\omega')^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\,d\omega' .
\end{equation}
The Gaussian form and the value of $\sigma$ are model choices and are not derived from the gypsum lattice. The upper horn belongs to $g_-\propto(\Delta-\omega')^{-1/2}$, which vanishes for $\omega'>\Delta$. Put $\omega=\Delta-y\sigma$ and $\omega'=\Delta-t\sigma$. For $\sigma\ll\Delta$ the upper limit $t=3\Delta/\sigma$ may be sent to infinity and the smooth branch $g_+$ treated as constant, so the $y$ dependence lies in
\begin{equation}
\Phi(y)=\int_0^\infty t^{-1/2}e^{-(y-t)^2/2}\,dt,\qquad
\Phi'(y)=\int_0^\infty t^{-1/2}\,(t-y)\,e^{-(y-t)^2/2}\,dt .
\end{equation}
For $y\le0$ the integrand of $\Phi'$ is positive, so the maximum lies at some $y=c>0$, inside the horn. Numerical maximisation gives $c=0.765$, which the program tests against the full convolution at $\sigma=0.02\,d$. To leading order in $\sigma/\Delta$ the peak separation is $\tfrac32d-2c\sigma$, here
\begin{equation}
45.68-2\times0.765\times5.0=38.03\ \mathrm{kHz}.
\end{equation}
The full convolution at $\sigma/\Delta=0.219$ gives $37.61$~kHz, a value the program tests against Gaussians placed on the exact lines. Each peak moves inward by $4.04$~kHz, and the leading estimate is high by $0.42$~kHz, about $1\%$ of the computed separation. The sign of this correction follows from the neglected branch: $g_+$ decreases with $\omega$ near $\omega=\Delta$, so $G'<0$ at $\omega=\Delta-c\sigma$, where the horn term is stationary, and the maximum lies further in.

Setting the peak separation equal to $\tfrac32d$ and using $r\propto d^{-1/3}$,
\begin{equation}
r_{\rm app}=1.58\ \text{\AA}\times\left(\frac{45.68}{37.61}\right)^{1/3}=1.69\ \text{\AA},
\end{equation}
about $7\%$ above the $1.58$~\AA\ put in. At this broadening the raw maxima cannot be taken for the singularities. If $\sigma$ is known, adding $2c\sigma=7.65$~kHz to the peak separation gives $45.26$~kHz and $r=1.585$~\AA; otherwise $d$ and $\sigma$ are found together from more of the line shape, for example by a fit of the convolved shape.

\section*{Calculated quantities}
\begin{verbatim}
g_p = 5.585695
e = 4.803205e-10 esu
m_p = 1.672622e-24 g
c = 2.997925e+10 cm/s
hbar = 1.054572e-27 erg s
gamma = 2.675222e+04 rad/(s G)
r = 1.58 angstrom
r^3 = 3.94431e-24 cm^3
gamma^2 hbar/(2 pi) = 120.12 kHz angstrom^3
d = 1.91348e+05 rad/s
d/2pi = 30.454 kHz ; d/gamma = 7.153 G
B0 = 10000 G
w0/2pi = 42.577 MHz
d/w0 = 7.153e-04
magic angle = 54.74 deg
horn position D/2pi = 22.841 kHz
horn separation = 45.681 kHz = 10.729 G
shoulder separation = 91.362 kHz = 21.458 G
exact splitting at 90 deg = 1.500000 d
exact splitting at 0 deg = 3.000000 d
exact unlike-spin splitting at 90 deg = 1.0000 d
(d^2/w0)/2pi = 21.8 Hz
largest non-secular line shift = 8.17 Hz
shift ratio B0 to 2 B0 = 2.001
shift difference 10 ppm = 425.8 Hz
widening: exact 5.95 Hz, delta^2/d 5.95 Hz
largest histogram deviation per bin = 5.3e-04
g(0) = 0.3849 /d ; shoulder step = 0.1111 /d ; ratio = 3.4641
fraction between horns = 0.8165 ; exact lines 0.8165
M2: from g 0.45000 d^2 ; exact lines 0.45000 d^2
M2 = 417.4 kHz^2 = 23.02 G^2
rms width = 20.43 kHz
model sigma/2pi = 5.0 kHz ; sigma/D = 0.219
inward shift constant c = 0.765
broadened peak separation = 37.61 kHz
estimate 3d/2 - 2 c sigma = 38.03 kHz
inward shift per peak = 4.04 kHz
r inferred from broadened peaks = 1.686 angstrom
\end{verbatim}
